# Abelian Point-Group Blocking of Coupled-Cluster Tensors for Open Shells: verification in Python

```python
"""Direct-product decomposition of coupled-cluster tensors in D2h and subgroups.

Result under test: for an Abelian group of order h, totally symmetric
four-index tensors are block diagonal in the irrep of an index pair. If the
orbitals spread nearly evenly over the irreps, storage falls by about h and
contraction cost by about h**2. Sums over characters give the exact counts
for any spread.

Symbols: an irrep is a bit word (bit 0, 1, 2 set = odd under reflection of
x, y, z); the product of irreps is XOR. X(R) is the sum of the characters of
a set of orbitals under operation R. a,b,c,e,f: virtual; i,j,m: occupied.
Suffix a or b on arrays: alpha or beta spin, except that Wb, Tb and Zb are
lists of symmetry blocks. Energies are in hartree.
"""
import numpy as np
from pyscf import gto, scf, cc, ao2mo

rng = np.random.default_rng(7)
NAMES = ["Ag", "B3u", "B2u", "B1g", "B1u", "B2g", "B3g", "Au"]
GROUPS = {1: "C1", 2: "Cs", 4: "C2v", 8: "D2h"}


def join(*label_sets):
    """Irreps of all products of orbitals, last index running fastest."""
    result = np.zeros(1, dtype=int)
    for labels in label_sets:
        result = (result[:, None] ^ labels[None, :]).ravel()
    return result


def pack(matrix, row, col, h):
    return [matrix[np.ix_(row == g, col == g)] for g in range(h)]


def unpack(blocks, row, col):
    matrix = np.zeros((len(row), len(col)))
    for g, block in enumerate(blocks):
        matrix[np.ix_(row == g, col == g)] = block
    return matrix


def multiply(left, right):
    """Blockwise product and the number of multiplications it takes."""
    count = sum(x.shape[0] * x.shape[1] * y.shape[1]
                for x, y in zip(left, right))
    return [x @ y for x, y in zip(left, right)], count


def size(blocks):
    return sum(block.size for block in blocks)


def places(labels, h):
    """Position of each composite index inside its own irrep block."""
    position = np.zeros(len(labels), dtype=int)
    for g in range(h):
        members = np.flatnonzero(labels == g)
        position[members] = np.arange(len(members))
    return position


def resort(blocks, lp, lq, lr, ls, h):
    """Turn blocks of T(pq,rs) into blocks of T(pr,qs), no dense array."""
    pq, rs, pr, qs = join(lp, lq), join(lr, ls), join(lp, lr), join(lq, ls)
    place_pr, place_qs = places(pr, h), places(qs, h)
    out = [np.zeros((np.sum(pr == g), np.sum(qs == g))) for g in range(h)]
    for g in range(h):
        p, q = np.divmod(np.flatnonzero(pq == g), len(lq))
        r, s = np.divmod(np.flatnonzero(rs == g), len(ls))
        target = lp[p][:, None] ^ lr[r][None, :]
        row = place_pr[p[:, None] * len(lr) + r[None, :]]
        col = place_qs[q[:, None] * len(ls) + s[None, :]]
        for k in range(h):
            chosen = target == k
            out[k][row[chosen], col[chosen]] = blocks[g][chosen]
    return out


def characters(labels, h):
    table = np.array([[(-1) ** bin(g & r).count("1") for r in range(h)]
                      for g in range(h)])
    return table[labels].sum(axis=0)


def storage_formula(y_row, y_col, h):
    return np.sum(y_row * y_col) / h


def cost_formula(y_left, y_mid, y_right, h):
    return sum(y_left[r] * y_mid[s] * y_right[r ^ s]
               for r in range(h) for s in range(h)) / h**2


# ---- Reference state of the iodine atom, hole in 5p_z
mol = gto.M(atom="I 0 0 0", basis="def2-tzvp", ecp="def2-tzvp", spin=1,
            symmetry="D2h", verbose=0)
assert mol.nelectron == 25
mf = scf.UHF(mol)
mf.irrep_nelec = {"Ag": (4, 4), "B1g": (1, 1), "B2g": (1, 1), "B3g": (1, 1),
                  "Au": (0, 0), "B1u": (2, 1), "B2u": (2, 2), "B3u": (2, 2)}
mf.conv_tol = 1e-11
mf.max_cycle = 100
mf.kernel()
assert mf.converged
mo_a, mo_b = np.asarray(mf.mo_coeff[0]), np.asarray(mf.mo_coeff[1])

# ---- Irreps from the definition: reflect the orbitals in space
points = rng.normal(scale=1.5, size=(60, 3))


def irreps_by_reflection(coefficients):
    labels = np.zeros(coefficients.shape[1], dtype=int)
    here = mol.eval_gto("GTOval_sph", points) @ coefficients
    for axis in range(3):
        mirrored = points.copy()
        mirrored[:, axis] *= -1
        there = mol.eval_gto("GTOval_sph", mirrored) @ coefficients
        parity = np.sum(here * there, axis=0) / np.sum(here**2, axis=0)
        assert np.max(np.abs(np.abs(parity) - 1)) < 1e-7
        labels += (parity < 0).astype(int) << axis
    return labels


irr_a, irr_b = irreps_by_reflection(mo_a), irreps_by_reflection(mo_b)
n_core, n_a, n_b = 9, mol.nelec[0], mol.nelec[1]
state_irrep = np.bitwise_xor.reduce(np.r_[irr_a[:n_a], irr_b[:n_b]])
assert NAMES[state_irrep] == "B1u"
oa, va = irr_a[n_core:n_a], irr_a[n_a:]
ob, vb = irr_b[n_core:n_b], irr_b[n_b:]
Coa, Cva = mo_a[:, n_core:n_a], mo_a[:, n_a:]
Cob, Cvb = mo_b[:, n_core:n_b], mo_b[:, n_b:]
noa, nva, nob, nvb = len(oa), len(va), len(ob), len(vb)

# ---- Amplitudes from a solver without block structure
solver = cc.UCCSD(mf, frozen=n_core)
solver.verbose = 0
solver.conv_tol, solver.conv_tol_normt = 1e-9, 1e-6
solver.max_cycle = 80
solver.kernel()
assert solver.converged
(t1a, t1b), (t2aa, t2ab, t2bb) = solver.t1, solver.t2

eri_ao = mol.intor("int2e", aosym="s8")


def integrals(c1, c2, c3, c4):
    values = ao2mo.incore.general(eri_ao, (c1, c2, c3, c4), compact=False)
    return values.reshape(c1.shape[1], c2.shape[1], c3.shape[1], c4.shape[1])


ovov_aa = integrals(Coa, Cva, Coa, Cva)
ovov_ab = integrals(Coa, Cva, Cob, Cvb)
ovov_bb = integrals(Cob, Cvb, Cob, Cvb)
W = integrals(Cva, Cva, Cvb, Cvb).transpose(0, 2, 1, 3)
W = W.reshape(nva * nvb, nva * nvb)
T = t2ab.transpose(2, 3, 0, 1).reshape(nva * nvb, noa * nob)

# ---- Selection rule, and its loss when orbitals of different irreps mix
vv, oo = join(va, vb), join(oa, ob)
forbidden_T = vv[:, None] != oo[None, :]
forbidden_W = vv[:, None] != vv[None, :]
max_forbidden_T = np.max(np.abs(T[forbidden_T]))
max_forbidden_W = np.max(np.abs(W[forbidden_W]))
max_T = np.max(np.abs(T))
assert max_forbidden_T < 1e-8 and max_forbidden_W < 1e-8 and max_T > 1e-3
mixing = np.linalg.qr(rng.normal(size=(nva, nva)))[0]
T_mixed = (mixing @ T.reshape(nva, -1)).reshape(T.shape)
mixed_share = np.sum(T_mixed[forbidden_T]**2) / np.sum(T_mixed**2)
assert mixed_share > 0.5

# ---- Particle ladder for four groups: blocks against dense product
ladder_dense = W @ T
ladder_full = W.shape[0] * W.shape[1] * T.shape[1]
rows = []
for h in GROUPS:
    la, lb, ka, kb = (x & (h - 1) for x in (va, vb, oa, ob))
    row, col = join(la, lb), join(ka, kb)
    Wb, Tb = pack(W, row, row, h), pack(T, row, col, h)
    Zb, cost = multiply(Wb, Tb)
    assert np.max(np.abs(unpack(Zb, row, col) - ladder_dense)) < 1e-8
    allowed_W = row[:, None] == row[None, :]
    allowed_T = row[:, None] == col[None, :]
    assert size(Wb) == allowed_W.sum() and size(Tb) == allowed_T.sum()
    assert cost == np.sum(allowed_W.sum(axis=0) * allowed_T.sum(axis=1))
    yv = characters(la, h) * characters(lb, h)
    yo = characters(ka, h) * characters(kb, h)
    assert np.isclose(size(Wb), storage_formula(yv, yv, h), rtol=1e-12)
    assert np.isclose(size(Tb), storage_formula(yv, yo, h), rtol=1e-12)
    assert np.isclose(cost, cost_formula(yv, yv, yo, h), rtol=1e-12)
    rows.append((h, size(Wb), size(Tb), cost))

# ---- Other contractions in the full group
h = 8
T_blocks = pack(T, vv, oo, h)
xva, xvb, xoa, xob = (characters(x, h) for x in (va, vb, oa, ob))
other = []

# Ring: sum over beta pair (e,m) of t(ae,im) (em|bj)
ai, bj = join(va, oa), join(vb, ob)
V_ring = ovov_bb.transpose(1, 0, 3, 2).reshape(nvb * nob, nvb * nob)
T_ring = resort(T_blocks, va, vb, oa, ob, h)
assert size(T_ring) == size(T_blocks)
ring, cost = multiply(T_ring, pack(V_ring, bj, bj, h))
ring = unpack(resort(ring, va, oa, vb, ob, h), vv, oo)
ring_dense = np.einsum("imae,mejb->abij", t2ab, ovov_bb, optimize=True)
assert np.max(np.abs(ring - ring_dense.reshape(T.shape))) < 1e-9
assert np.isclose(cost, cost_formula(xva * xoa, xvb * xob, xvb * xob, h))
other.append(("ring, sum over pair em", nva * noa * (nvb * nob)**2, cost))

# Three summed indices: F(a,c) = sum over b,i,j of t(ab,ij) (ic|jb)
bij = join(vb, ob, oa)
T3 = t2ab.transpose(2, 3, 1, 0).reshape(nva, -1)
V3 = ovov_ab.transpose(1, 3, 2, 0).reshape(nva, -1).T
F_blocks, cost = multiply(pack(T3, va, bij, h), pack(V3, bij, va, h))
F_dense = np.einsum("ijab,icjb->ac", t2ab, ovov_ab, optimize=True)
assert np.max(np.abs(unpack(F_blocks, va, va) - F_dense)) < 1e-9
y3 = xvb * xob * xoa
assert np.isclose(cost, cost_formula(xva, y3, xva, h))
other.append(("three-index sum over bij", nva**2 * nvb * noa * nob, cost))

# One summed index: Z(ab,ij) = sum over c of F(a,c) t(cb,ij)
Z1, cost = multiply(F_blocks, pack(T3, va, bij, h))
Z1_dense = np.einsum("ac,ijcb->abji", F_dense, t2ab, optimize=True)
assert np.max(np.abs(unpack(Z1, va, bij) - Z1_dense.reshape(nva, -1))) < 1e-9
assert np.isclose(cost, cost_formula(xva, xva, y3, h))
other.append(("one-index sum over c", nva**2 * nvb * noa * nob, cost))


# ---- Same-spin tensors with a<b and i<j
def triangle(tensor, n_row, n_col):
    r, c = np.triu_indices(n_row, 1), np.triu_indices(n_col, 1)
    return tensor[r[0][:, None], r[1][:, None], c[0][None, :], c[1][None, :]]


def triangle_labels(labels):
    p, q = np.triu_indices(len(labels), 1)
    return labels[p] ^ labels[q]


vvvv = integrals(Cva, Cva, Cva, Cva).transpose(0, 2, 1, 3)
vvvv = vvvv - vvvv.transpose(0, 1, 3, 2)
t_same = t2aa.transpose(2, 3, 0, 1)
same_dense = 0.5 * (vvvv.reshape(nva**2, -1) @ t_same.reshape(nva**2, -1))
same_dense = triangle(same_dense.reshape(t_same.shape), nva, noa)
tv, to = triangle_labels(va), triangle_labels(oa)
same_T = pack(triangle(t_same, nva, noa), tv, to, h)
same_Z, same_cost = multiply(pack(triangle(vvvv, nva, nva), tv, tv, h), same_T)
assert np.max(np.abs(unpack(same_Z, tv, to) - same_dense)) < 1e-8
yv_tri, yo_tri = (xva**2 - nva) / 2, (xoa**2 - noa) / 2
assert np.isclose(size(same_T), storage_formula(yv_tri, yo_tri, h))
assert np.isclose(same_cost, cost_formula(yv_tri, yv_tri, yo_tri, h))
same_store_full = len(tv) * len(to)
same_cost_full = len(tv)**2 * len(to)


# ---- Correlation energy rebuilt from the blocks alone
def block_dot(left, right):
    return sum(np.sum(x * y) for x, y in zip(left, right))


def same_spin_energy(t1, t2, ovov, lo, lv):
    single = np.einsum("ia,jb->ijab", t1, t1)
    tau = t2 + single - single.transpose(0, 1, 3, 2)
    v = ovov.transpose(0, 2, 1, 3)
    v = v - v.transpose(0, 1, 3, 2)
    row, col = triangle_labels(lo), triangle_labels(lv)
    return block_dot(pack(triangle(tau, len(lo), len(lv)), row, col, h),
                     pack(triangle(v, len(lo), len(lv)), row, col, h))


tau_ab = t2ab + np.einsum("ia,jb->ijab", t1a, t1b)
tau_ab = tau_ab.transpose(2, 3, 0, 1).reshape(T.shape)
v_ab = ovov_ab.transpose(1, 3, 0, 2).reshape(T.shape)
e_ab = block_dot(pack(tau_ab, vv, oo, h), pack(v_ab, vv, oo, h))
e_aa = same_spin_energy(t1a, t2aa, ovov_aa, oa, va)
e_bb = same_spin_energy(t1b, t2bb, ovov_bb, ob, vb)
e_blocks = e_ab + e_aa + e_bb
assert abs(e_blocks - solver.e_corr) < 1e-7

# ---- Even spread: exact factors. Any spread, if alpha and beta have the same
# occupied and the same virtual irreps (closed shell): upper limits
for h_even in GROUPS:
    v_even, o_even = np.repeat(np.arange(h_even), 2), np.arange(h_even)
    row, col = join(v_even, v_even), join(o_even, o_even)
    allowed_W = row[:, None] == row[None, :]
    allowed_T = row[:, None] == col[None, :]
    count = np.sum(allowed_W.sum(axis=0) * allowed_T.sum(axis=1))
    assert allowed_T.sum() * h_even == allowed_T.size
    assert count * h_even**2 == len(row)**2 * len(col)
for trial in range(300):
    v_any = rng.integers(0, 8, size=rng.integers(1, 25))
    o_any = rng.integers(0, 8, size=rng.integers(1, 10))
    pv = np.bincount(join(v_any, v_any), minlength=8)
    po = np.bincount(join(o_any, o_any), minlength=8)
    assert 8 * np.sum(pv * po) >= pv.sum() * po.sum()
    assert 64 * np.sum(pv * pv * po) >= pv.sum()**2 * po.sum()

# ---- Report
print("Iodine atom, UHF/UCCSD, def2-TZVP with effective core potential")
print(f"basis functions: {mol.nao}; electrons treated in UHF: {mol.nelectron}")
print(f"frozen orbitals per spin: {n_core}; state irrep: {NAMES[state_irrep]}")
print(f"active occupied alpha, beta: {noa}, {nob}")
print(f"virtual alpha, beta: {nva}, {nvb}")
print("irrep order:", " ".join(NAMES))
for title, labels in (("occupied alpha", oa), ("occupied beta", ob),
                      ("virtual alpha", va), ("virtual beta", vb)):
    print(f"{title} per irrep:", *np.bincount(labels, minlength=8))
print("operation order: E s(x) s(y) C2(z) s(z) C2(y) C2(x) i")
print("  (s(x) reflects x, and so on)")
for title, x in (("occupied alpha", xoa), ("occupied beta", xob),
                 ("virtual alpha", xva), ("virtual beta", xvb)):
    print(f"X(R) {title}:", *x)
print(f"UHF energy: {mf.e_tot:.6f} hartree")
print(f"UCCSD correlation energy, solver: {solver.e_corr:.8f} hartree")
print(f"same, from symmetry blocks: {e_blocks:.8f} hartree")
print(f"  alpha-beta part: {e_ab:.8f} hartree")
print(f"  alpha-alpha part: {e_aa:.8f} hartree")
print(f"  beta-beta part: {e_bb:.8f} hartree")
print(f"largest alpha-beta amplitude: {max_T:.5f}")
print(f"largest forbidden amplitude: {max_forbidden_T:.1e}")
print(f"largest forbidden integral: {max_forbidden_W:.1e} hartree")
print(f"forbidden share of squared norm, mixed orbitals: {mixed_share:.3f}")
print("Alpha-beta storage (numbers) and ladder cost (multiplications)")
for h_row, w_size, t_size, cost in rows:
    print(f"{GROUPS[h_row]}, h={h_row}: integrals {w_size}, "
          f"amplitudes {t_size}, ladder {cost}")
    print(f"  reduction: {W.size / w_size:.3f}, {T.size / t_size:.3f}, "
          f"{ladder_full / cost:.3f}")
print("Other alpha-beta contractions in D2h (multiplications)")
for title, full, cost in other:
    print(f"{title}: {full} -> {cost}, reduction {full / cost:.3f}")
print("Alpha-alpha tensors with a<b, i<j in D2h")
print(f"amplitudes: {same_store_full} -> {size(same_T)}, "
      f"reduction {same_store_full / size(same_T):.3f}")
print(f"ladder multiplications: {same_cost_full} -> {same_cost}, "
      f"reduction {same_cost_full / same_cost:.3f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Iodine atom, UHF/UCCSD, def2-TZVP with effective core potential
basis functions: 50; electrons treated in UHF: 25
frozen orbitals per spin: 9; state irrep: B1u
active occupied alpha, beta: 4, 3
virtual alpha, beta: 37, 38
irrep order: Ag B3u B2u B1g B1u B2g B3g Au
occupied alpha per irrep: 1 1 1 0 1 0 0 0
occupied beta per irrep: 1 1 1 0 0 0 0 0
virtual alpha per irrep: 8 7 7 2 7 2 2 2
virtual beta per irrep: 8 7 7 2 8 2 2 2
operation order: E s(x) s(y) C2(z) s(z) C2(y) C2(x) i
  (s(x) reflects x, and so on)
X(R) occupied alpha: 4 2 2 0 2 0 0 -2
X(R) occupied beta: 3 1 1 -1 3 1 1 -1
X(R) virtual alpha: 37 11 11 1 11 1 1 -9
X(R) virtual beta: 38 12 12 2 10 0 0 -10
UHF energy: -296.658567 hartree
UCCSD correlation energy, solver: -0.13173430 hartree
same, from symmetry blocks: -0.13173430 hartree
  alpha-beta part: -0.10571652 hartree
  alpha-alpha part: -0.01760314 hartree
  beta-beta part: -0.00841463 hartree
largest alpha-beta amplitude: 0.04755
largest forbidden amplitude: 0.0e+00
largest forbidden integral: 0.0e+00 hartree
forbidden share of squared norm, mixed orbitals: 0.860
Alpha-beta storage (numbers) and ladder cost (multiplications)
C1, h=1: integrals 1976836, amplitudes 16872, ladder 23722032
  reduction: 1.000, 1.000, 1.000
Cs, h=2: integrals 997130, amplitudes 8568, ladder 6168372
  reduction: 1.983, 1.969, 3.846
C2v, h=4: integrals 502922, amplitudes 4350, ladder 1601694
  reduction: 3.931, 3.879, 14.811
D2h, h=8: integrals 253986, amplitudes 2280, ladder 441166
  reduction: 7.783, 7.400, 53.771
Other alpha-beta contractions in D2h (multiplications)
ring, sum over pair em: 1923408 -> 37834, reduction 50.838
three-index sum over bij: 624264 -> 14544, reduction 42.922
one-index sum over c: 624264 -> 14544, reduction 42.922
Alpha-alpha tensors with a<b, i<j in D2h
amplitudes: 3996 -> 513, reduction 7.789
ladder multiplications: 2661336 -> 43899, reduction 60.624
ALL CHECKS PASSED
```
